# How Doping Moves the Fermi Level Among Strongly Negative-U Centres: verification in Python

```python
# Result under test: for centres with states D+, D0, D- (0, 1, 2 electrons),
# strongly negative U and equal degeneracies of D+ and D-,
#     E_F - L = (kT/2) ln((1+x)/(1-x)).
# L: the (+/-) level, mean of the (+/0) and (0/-) levels; U: their separation,
# (0/-) minus (+/0); x: (ionised donors - ionised acceptors) per centre.
# Energies are in eV, measured from the valence band edge, unless named _mev.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp
from scipy.stats import norm

K_B = const.k / const.e
GAP = 1.8                 # rough, chalcogenide-glass regime
LEVEL = GAP / 2
U_NEG = -0.7              # rough
N_CM3 = 1e17              # centres per cm^3, rough
BAND_CM3 = 1e20           # effective density of each band, rough
EPS_R = 10.0              # rough
SPREAD = 0.050            # assumed standard deviation of L in the glass
TEMP = 300.0
X = 0.5
G_SPIN = (1, 2, 1)        # degeneracies of D+, D0, D-
kT = K_B * TEMP


def fractions(mu, temp, u, g=G_SPIN, level=LEVEL):
    """Gibbs occupation of D+, D0, D-; level may be an array."""
    kt = K_B * temp
    level = np.asarray(level, dtype=float)
    e1, e2 = level - u / 2, level + u / 2
    logs = np.array([np.log(g[0]) + 0 * level,
                     np.log(g[1]) - (e1 - mu) / kt,
                     np.log(g[2]) - (e1 + e2 - 2 * mu) / kt])
    return np.exp(logs - logsumexp(logs, axis=0))


def carriers(mu, temp):
    """Electron and hole densities per cm^3, Boltzmann statistics."""
    kt = K_B * temp
    return BAND_CM3 * np.exp((mu - GAP) / kt), BAND_CM3 * np.exp(-mu / kt)


def solve_shift(x, temp=TEMP, u=U_NEG, g=G_SPIN, with_carriers=False):
    """Numerical root of charge neutrality, returned as E_F - L."""
    def imbalance(mu):
        f = fractions(mu, temp, u, g)
        total = f[2] - f[0] - x
        if with_carriers:
            n, p = carriers(mu, temp)
            total += (n - p) / N_CM3
        return total
    return brentq(imbalance, 0.0, GAP, xtol=1e-14, rtol=1e-14) - LEVEL


def ideal_shift(x, temp=TEMP):
    return K_B * temp / 2 * np.log((1 + x) / (1 - x))


def neutral_weight(temp, u, g=G_SPIN):
    return g[1] / np.sqrt(g[0] * g[2]) * np.exp(u / (2 * K_B * temp))


def neutral_correction(x, temp, u, g=G_SPIN):
    r = neutral_weight(temp, u, g)
    return K_B * temp * np.arcsinh(r * x / (2 * np.sqrt(1 - x * x)))


# Canonical ensemble: count all arrangements at a fixed number of electrons.
def free_energy(centres, electrons, u):
    n0 = np.arange(electrons % 2, min(electrons, 2 * centres - electrons) + 1, 2)
    minus = (electrons - n0) // 2
    plus = centres - n0 - minus
    energy = n0 * (LEVEL - u / 2) + minus * 2 * LEVEL
    log_terms = (gammaln(centres + 1) - gammaln(plus + 1) - gammaln(n0 + 1)
                 - gammaln(minus + 1) + n0 * np.log(G_SPIN[1]) - energy / kT)
    return -kT * logsumexp(log_terms)


def canonical_shift(centres, x, u):
    electrons = int(round(centres * (1 + x)))
    upper = free_energy(centres, electrons + 2, u)
    lower = free_energy(centres, electrons - 2, u)
    return (upper - lower) / 4 - LEVEL


CENTRES = 4000
canon = canonical_shift(CENTRES, X, U_NEG)
canon_double = canonical_shift(2 * CENTRES, X, U_NEG)
# The finite-size error falls as 1/CENTRES.
assert abs(canon - ideal_shift(X)) < 5e-4 * kT
assert abs(canon_double - ideal_shift(X)) < 0.6 * abs(canon - ideal_shift(X))
U_WEAK = -0.05
canon_weak = canonical_shift(CENTRES, X, U_WEAK)
weak_formula = ideal_shift(X) + neutral_correction(X, TEMP, U_WEAK)
assert abs(canon_weak - weak_formula) < 5e-4 * kT

# Numerical neutrality against the solution that retains D0.
for u in (-0.7, -0.2, -0.05, 0.0, 0.2, 0.7):
    for x in (-0.9, -0.3, 0.1, 0.5, 0.99):
        formula = ideal_shift(x) + neutral_correction(x, TEMP, u)
        assert abs(solve_shift(x, u=u) - formula) < 1e-10

# Unequal degeneracies of the charged states.
g_unequal = (1, 2, 4)
shift_unequal = solve_shift(X, g=g_unequal)
extra = kT / 2 * np.log(g_unequal[0] / g_unequal[2])
assert abs(shift_unequal - ideal_shift(X) - extra) < 1e-6

# Small neutral fraction and response to a moving Fermi level.
mu_x = LEVEL + solve_shift(X)
f_plus, f_zero, f_minus = fractions(mu_x, TEMP, U_NEG)
r_neg = neutral_weight(TEMP, U_NEG)
assert abs(f_zero / (r_neg / 2 * np.sqrt(1 - X**2)) - 1) < 1e-4
step = 1e-5
f_up = fractions(mu_x + step, TEMP, U_NEG)
f_down = fractions(mu_x - step, TEMP, U_NEG)
response = ((f_up[2] - f_up[0]) - (f_down[2] - f_down[0])) / (2 * step)
assert abs(response * kT / (1 - X**2) - 1) < 1e-4

# Free carriers: negligible below x = 1, decisive above it.
full = solve_shift(X, with_carriers=True)
assert abs(full - ideal_shift(X)) < 1e-6
n_free, p_free = carriers(LEVEL + full, TEMP)
X_OVER = 1.1
over = solve_shift(X_OVER, with_carriers=True)
n_over, p_over = carriers(LEVEL + over, TEMP)
over_estimate = GAP - LEVEL + kT * np.log((X_OVER - 1) * N_CM3 / BAND_CM3)
assert abs(over - over_estimate) < 1e-4


# Gaussian spread of L: average the two-state charge over the distribution.
def spread_shift(x, sigma):
    def imbalance(shift):
        value = quad(lambda z: norm.pdf(z) * np.tanh((shift - sigma * z) / kT),
                     -8, 8, limit=200)[0]
        return value - x
    return brentq(imbalance, -0.5, 0.5, xtol=1e-10)


broad = spread_shift(X, SPREAD)
samples = 20001
quantiles = norm.ppf((np.arange(samples) + 0.5) / samples)
f_sample = fractions(LEVEL + broad, TEMP, U_NEG,
                     level=LEVEL + SPREAD * quantiles)
assert abs(np.mean(f_sample[2] - f_sample[0]) - X) < 1e-4
assert broad > ideal_shift(X)

# Random Coulomb potential: linear screening, uncorrelated unit charges.
# Without any other spread, treating it as a frozen Gaussian spread of L
# overstates its effect on the shift: the charges rearrange, and the true
# distribution is not Gaussian.
# The screening length ignores SPREAD, which weakens the screening; including
# it in this estimate would raise the combined shift by about 1 meV.
n_m3 = N_CM3 * 1e6
permittivity = EPS_R * const.epsilon_0
screening = np.sqrt(permittivity * kT / (const.e * n_m3 * (1 - X**2)))
coulomb = const.e / (4 * np.pi * permittivity)      # eV m
integral = quad(lambda s: 4 * np.pi * np.exp(-2 * s), 0, np.inf)[0]
assert abs(integral - 2 * np.pi) < 1e-8
potential = coulomb * np.sqrt(n_m3 * (1 + X) * integral * screening)
in_sphere = 4 * np.pi / 3 * n_m3 * screening**3
total_spread = np.hypot(SPREAD, potential)
broad_total = spread_shift(X, total_spread)
coulomb_only = spread_shift(X, potential)

# Number of centres adjusts during glass formation at fixed product N+ N-.
dopants = X * N_CM3
minus_density = max(np.roots([1.0, -dopants, -(N_CM3 / 2)**2]).real)
plus_density = minus_density - dopants
new_total = minus_density + plus_density
adjusted = solve_shift(dopants / new_total)
assert abs(new_total / np.hypot(N_CM3, dopants) - 1) < 1e-10
assert abs(adjusted - kT * np.arcsinh(dopants / N_CM3)) < 1e-6

positive = solve_shift(X, u=-U_NEG)
assert positive > 10 * ideal_shift(X)

print(f"Gap (rough input): {GAP:.2f} eV")
print(f"(+/-) level above valence edge: {LEVEL:.2f} eV")
print(f"U (rough input): {U_NEG:.2f} eV")
print(f"(+/0) level: {LEVEL - U_NEG / 2:.2f} eV")
print(f"(0/-) level: {LEVEL + U_NEG / 2:.2f} eV")
print(f"Centre density (rough input): {N_CM3:.1e} cm^-3")
print(f"Band density, each band (rough): {BAND_CM3:.1e} cm^-3")
print(f"Relative permittivity (rough): {EPS_R:.1f}")
print(f"Temperature: {TEMP:.0f} K")
print(f"kT: {1e3 * kT:.3f} meV")
print(f"Net doping per centre x: {X:.2f}")
print(f"Net dopant density: {dopants:.1e} cm^-3")
print(f"D+ fraction: {f_plus:.6f}")
print(f"D- fraction: {f_minus:.6f}")
print(f"D0 fraction: {f_zero:.3e}")
print(f"Neutral weight r: {r_neg:.3e}")
for x in (0.1, 0.5, 0.9, 0.99):
    print(f"Ideal shift, x = {x:.2f}: {1e3 * ideal_shift(x):.3f} meV")
for temp in (250.0, 350.0):
    print(f"Neutrality root, x = {X}, {temp:.0f} K: "
          f"{1e3 * solve_shift(X, temp=temp):.3f} meV")
print(f"Canonical count, {CENTRES} centres: {1e3 * canon:.4f} meV")
print(f"Canonical count, {2 * CENTRES} centres: {1e3 * canon_double:.4f} meV")
print(f"Neutrality root with carriers: {1e3 * full:.4f} meV")
print(f"D0 correction to shift: "
      f"{1e3 * neutral_correction(X, TEMP, U_NEG):.2e} meV")
print(f"Shift for g+ = 1, g- = 4: {1e3 * shift_unequal:.3f} meV")
print(f"Weak U: {U_WEAK:.2f} eV")
print(f"Shift for weak U: {1e3 * solve_shift(X, u=U_WEAK):.3f} meV")
print(f"Shift for U = {-U_NEG:+.2f} eV: {1e3 * positive:.1f} meV")
print(f"Response dx/dE_F at x = {X}: {response / 1e3:.5f} per meV")
print(f"Free electrons at x = {X}: {n_free:.2e} cm^-3")
print(f"Free holes at x = {X}: {p_free:.2e} cm^-3")
print(f"Shift at x = {X_OVER}: {1e3 * over:.1f} meV")
print(f"Free electrons at x = {X_OVER}: {n_over:.2e} cm^-3")
print(f"Assumed level spread: {1e3 * SPREAD:.1f} meV")
print(f"Shift with level spread: {1e3 * broad:.2f} meV")
print(f"Screening length: {1e9 * screening:.1f} nm")
print(f"Centres within screening length: {in_sphere:.2f}")
print(f"Coulomb potential spread (rough): {1e3 * potential:.1f} meV")
print(f"Shift with Coulomb spread only (rough): {1e3 * coulomb_only:.2f} meV")
print(f"Combined spread: {1e3 * total_spread:.1f} meV")
print(f"Shift with combined spread: {1e3 * broad_total:.2f} meV")
print(f"Centre density after adjustment: {new_total:.3e} cm^-3")
print(f"x after adjustment: {dopants / new_total:.4f}")
print(f"Shift after adjustment: {1e3 * adjusted:.3f} meV")
print("all tests passed")
```

It prints:

```
Gap (rough input): 1.80 eV
(+/-) level above valence edge: 0.90 eV
U (rough input): -0.70 eV
(+/0) level: 1.25 eV
(0/-) level: 0.55 eV
Centre density (rough input): 1.0e+17 cm^-3
Band density, each band (rough): 1.0e+20 cm^-3
Relative permittivity (rough): 10.0
Temperature: 300 K
kT: 25.852 meV
Net doping per centre x: 0.50
Net dopant density: 5.0e+16 cm^-3
D+ fraction: 0.249999
D- fraction: 0.749999
D0 fraction: 1.142e-06
Neutral weight r: 2.638e-06
Ideal shift, x = 0.10: 2.594 meV
Ideal shift, x = 0.50: 14.201 meV
Ideal shift, x = 0.90: 38.060 meV
Ideal shift, x = 0.99: 68.421 meV
Neutrality root, x = 0.5, 250 K: 11.834 meV
Neutrality root, x = 0.5, 350 K: 16.568 meV
Canonical count, 4000 centres: 14.1964 meV
Canonical count, 8000 centres: 14.1985 meV
Neutrality root with carriers: 14.2007 meV
D0 correction to shift: 1.97e-05 meV
Shift for g+ = 1, g- = 4: -3.719 meV
Weak U: -0.05 eV
Shift for weak U: 19.831 meV
Shift for U = +0.70 eV: 367.9 meV
Response dx/dE_F at x = 0.5: 0.02901 per meV
Free electrons at x = 0.5: 1.32e+05 cm^-3
Free holes at x = 0.5: 4.39e+04 cm^-3
Shift at x = 1.1: 661.9 meV
Free electrons at x = 1.1: 1.00e+16 cm^-3
Assumed level spread: 50.0 meV
Shift with level spread: 37.11 meV
Screening length: 13.8 nm
Centres within screening length: 1.10
Coulomb potential spread (rough): 16.4 meV
Shift with Coulomb spread only (rough): 18.44 meV
Combined spread: 52.6 meV
Shift with combined spread: 38.74 meV
Centre density after adjustment: 1.118e+17 cm^-3
x after adjustment: 0.4472
Shift after adjustment: 12.440 meV
all tests passed
```
